Two thermal conductance quanta in an open spin-degenerate electronic channel, part 2

One orbital channel with two equivalent spins joins a hot reservoir H to a cold reservoir C. We seek its electronic heat conductance K at zero charge current, and the condition under which K follows from the electrical conductance G. The electrons are independent and scatter elastically, with transmission probability τ(E). Reservoir r has temperature T_r, chemical potential μ_r and Fermi function f_r; T and μ are mean values. An electron has charge −e, h = 2πħ, and k is Boltzmann's constant. The particle and heat currents from H to C are

I_N = (2/h) ∫ τ(E) [f_H(E) − f_C(E)] dE,   (1)
J = (2/h) ∫ (E − μ) τ(E) [f_H(E) − f_C(E)] dE.   (2)

With

x = (E − μ)/(kT),   g(x) = 1/(e^x + 1),   w(x) = −dg/dx,
M_n = ∫ xⁿ τ(μ + kTx) w(x) dx,   n = 0, 1, 2,   (3)

the linear conductances and the Seebeck coefficient are

G = (2e²/h) M₀,   (6)
K = (2k²T/h) (M₂ − M₁²/M₀),   (7)
S = −(k/e) M₁/M₀.   (8)

The theorem to be proved says that if τ is constant over a window many kT wide on both sides of μ, then, up to exponentially small corrections,

G = (2e²/h) τ,
K = 2τ g₀,   g₀ = π²k²T/(3h),
K/(GT) = L₀,   L₀ = π²k²/(3e²).

The chain rows in the final list of numbers are a one-spin test of (1) and (2), with ħ = k = 1. Two half-chains of hopping −1 are joined by a bond of hopping −b. Heat rates are for temperatures 0.15 and 0.05, number rates for chemical potentials ±0.05 at temperature 0.1.

Lemma 4 states that w is even, and

∫ w dx = 1,   ∫ x w dx = 0,   ∫ x² w dx = π²/3.   (10)

Only the last integral is still to be proved. It equals 4 ∫₀^∞ x g dx, and for x > 0

g = e^{−x} − e^{−2x} + e^{−3x} − …

Integrating term by term gives

∫₀^∞ x g dx = Σ (−1)^{n+1}/n²,   n = 1, 2, …

To sum it, expand x² in a Fourier series for −π ≤ x ≤ π. The mean is π²/3, and two integrations by parts give the cosine coefficients (2/π) · 2π(−1)ⁿ/n² = 4(−1)ⁿ/n². Thus

x² = π²/3 + 4 Σ (−1)ⁿ cos(nx)/n².

At x = 0 this gives Σ(−1)^{n+1}/n² = π²/12, and four times this value is π²/3. ∎

Proof of the theorem. For constant τ, Lemma 4 gives M₀ = τ, M₁ = 0 and M₂ = τπ²/3. Hence

G = (2e²/h) τ,
K = (2k²T/h) τπ²/3 = 2τ · π²k²T/(3h) = 2τ g₀,
K/(GT) = [2τπ²k²/(3h)] / [2τe²/h] = π²k²/(3e²) = L₀.

It remains to bound the effect of energies outside the window |x| < B in which τ is constant. Since w < e^{−|x|}, and two transmissions between 0 and 1 differ by at most 1, the two tails together can change M₂ by no more than

2 ∫_B^∞ x² e^{−x} dx = 2(B² + 2B + 2) e^{−B}.

The corresponding bounds for M₀ and M₁ are 2e^{−B} and 2(B + 1)e^{−B}. All are exponentially small in B. For the ratio K/(GT) they must also be small compared with τ, which requires B²e^{−B} ≪ τ. A weakly transmitting contact therefore needs a wider window, because a few electrons far from μ may otherwise carry much of the heat. ∎

Why g₀ is called a quantum. A perfectly transmitted massless boson mode with no chemical potential has the same heat conductance. With y = ħω/(kT) and n(y) = 1/(e^y − 1), the cancellation of velocity and density of states gives

K_boson = (k²T/h) ∫₀^∞ y² (−dn/dy) dy = (k²T/h) · 2 ∫₀^∞ y n dy = (k²T/h) · 2 Σ 1/n².

The Fourier series above, taken at x = π, gives Σ 1/n² = π²/6, so K_boson = g₀. For electrons of one spin, both sides of the Fermi level contribute, and the total is also g₀. Within the present model, 2g₀ is an upper limit for one orbital channel: the subtraction in K cannot be negative, and τ ≤ 1 implies M₂ ≤ π²/3.

Corollary (finite temperature difference). If τ is constant and μ_H = μ_C = μ, no charge flows and

J = τ π²k² (T_H² − T_C²)/(3h) = 2τ g₀(T_m) (T_H − T_C),   (11)

where T_m = (T_H + T_C)/2.

Proof. Subtract from each Fermi function the step θ(μ − E), which is the same for both reservoirs. What remains is g(x) for x > 0 and −g(|x|) for x < 0. This is odd in x, so the particle current vanishes. Multiplied by E − μ it becomes even, and for either reservoir

∫ (E − μ)[f_r − θ(μ − E)] dE = 2k²T_r² ∫₀^∞ x g dx = π²k²T_r²/6.

The difference between the reservoirs, multiplied by 2τ/h, gives the first form of (11). The second follows from T_H² − T_C² = 2T_m(T_H − T_C). ∎

The linear conductance evaluated at the mean temperature therefore gives the full heat current, even when the temperature difference is not small.

A point contact at 0.3 K

Take reservoirs at 0.35 K and 0.25 K, so that T_m = 0.30 K and kT_m = 0.02585 meV. For an ideal open channel,

g₀ = 0.94643 pW/K² × 0.30 K = 0.28393 pW/K,
K = 2 × 0.28393 pW/K = 0.5679 pW/K,
J = 0.5679 pW/K × 0.10 K = 56.79 fW.

In other units, K is 3.544 MeV per second and kelvin. The electrical conductance is 77.48 µS, and the law returns the same heat conductance:

GTL₀ = 77.48 µS × 0.30 K × 2.443 × 10⁻⁸ W Ω/K² = 0.5679 pW/K.

For a contact with a finite barrier width, choose as a model the transmission of an inverted parabolic barrier,

τ₁(E) = 1/{1 + exp[−2π(E − E₁)/(ħω_x)]},   ħω_x = 1 meV,

with a second subband of the same form 3 meV higher. The subbands do not mix, so their transmissions add. Let μ lie 1.2 meV above E₁. The first subband then reflects 5.3 × 10⁻⁴ of the electrons at μ, and the second transmits 1.2 × 10⁻⁵. The result is K = 0.5675 pW/K, lower than two quanta by 6.2 parts in 10⁴. The ratio K/(GT) is lower than L₀ by 7.8 parts in 10⁵. The law is obeyed more closely than the count of quanta, because reflection reduces charge and heat conductance almost equally.

Proposition (leading departure from the law). If τ is smooth on the scale kT and positive at μ, then to second order in kT

K/(GTL₀) = 1 + π²(kT)² [8τ''/(15τ) − (τ'/τ)²/3],   (12)

where τ and its energy derivatives are taken at μ.

Proof. The fourth moment of w is needed. Repeated integration by parts and the series for g give

∫ x⁴ w dx = 8 ∫₀^∞ x³ g dx = 48 Σ (−1)^{n+1}/n⁴.

The Fourier series of x⁴ has mean π⁴/5 and cosine coefficients (−1)ⁿ(8π²/n² − 48/n⁴). At x = 0,

0 = π⁴/5 − 8π² · π²/12 + 48 Σ (−1)^{n+1}/n⁴,

so the fourth moment is 2π⁴/3 − π⁴/5 = 7π⁴/15. Now expand

τ(μ + kTx) = τ + τ'kTx + τ''(kT)²x²/2 + …

The odd moments of w vanish, which leaves

M₀ = τ + (π²/6) τ''(kT)²,
M₁ = (π²/3) τ'kT,
M₂ = (π²/3) τ + (7π⁴/30) τ''(kT)².

Put a = τ''(kT)²/τ. To first order in a,

(3/π²) M₂/M₀ = (1 + 7π²a/10)/(1 + π²a/6) = 1 + (7/10 − 1/6)π²a = 1 + 8π²a/15.

The thermoelectric subtraction is

(3/π²)(M₁/M₀)² = (π²/3)(τ'kT/τ)².

Their difference is (12). ∎

The slope always lowers the ratio in (12), because it creates a thermopower. The curvature may act in either direction. Positive curvature favours electrons far from μ and widens the energy distribution; negative curvature narrows it.

For the barrier model, put α = 2π/(ħω_x) and neglect the second subband. Then τ' = ατ(1 − τ) and τ'' = α²τ(1 − τ)(1 − 2τ). Equation (12) becomes

K/(GTL₀) = 1 + π²(αkT)² (1 − τ)(3 − 11τ)/15.   (13)

At 0.30 K, αkT = 2π × 0.02585 = 0.162. With μ at the threshold, τ = 1/2 and (13) gives 0.978. The full integrals give 0.9795, with G = 38.74 µS, K = 0.2781 pW/K and S = −22.4 µV/K. A separate calculation applied a temperature difference of 3 mK, searched for the voltage that stops the current, and found the same K to the digits given. With μ 0.5 meV below the threshold, the full ratio is 1.041, so the law underestimates the heat there.

Remark (constancy is not necessary). The ratio varies continuously with μ. It is above L₀ in the lower tail and below L₀ at the threshold, so it must equal L₀ somewhere between them. At 0.30 K this occurs 0.17 meV below the threshold, where τ = 0.25 and its slope is 1.18 per meV. The leading formula (13) places the crossing at τ = 3/11 = 0.27. Constant transmission is therefore sufficient for the law, while a single agreement with L₀ does not prove that the transmission is constant.

A sharp threshold. If τ = 0 below μ and τ = 1 above it, expansion (12) cannot be used. Direct integration gives M₀ = 1/2 and M₂ = π²/6, half of the full moments, and

M₁ = ∫₀^∞ x w dx = ∫₀^∞ g dx = ln 2.

Hence

K/(GTL₀) = (3/π²)[π²/3 − (2 ln 2)²] = 1 − 12(ln 2)²/π² = 0.416.

This is the case quoted at the beginning. Removing half of the thermal distribution halves M₀ and M₂ alike and leaves M₂/M₀ = π²/3. The whole departure comes from the subtraction: the voltage needed to stop the current drives back 58 per cent of the heat that would flow at zero voltage. This limit requires a threshold much narrower than kT. The barrier model at 0.30 K is in the opposite regime, and at its threshold the backflow, and hence the departure from the law, is only 2 per cent. In that model the threshold ratio falls to 0.85 at 1 K and 0.53 at 4 K; at higher temperatures the second subband contributes, and the value 0.416 is not reached below 30 K.

Comparison with a real contact, and neglected effects

The parameters are of the rough size met in gate-defined point contacts in clean two-dimensional electron gases. A subband spacing of a few meV, a barrier energy near 1 meV and temperatures of a few tenths of a kelvin belong to that regime. The numbers above are results of the model, not measurements. Real contacts can depart from independent electrons, especially between pinch-off and the first conductance plateau, so the threshold values are the least secure. If a magnetic field closes one spin channel and leaves the other open, the factor 2 becomes 1 and K falls by half. In the barrier model this is demanding. Transmissions of 0.99 and 0.01 need a spin splitting of about 1.5 meV, some 25 T for an effective g-factor of 1, and μ must be moved by the gate to lie between the two thresholds. At fixed μ = 1.2 meV the second subband opens for one spin before the first has closed for the other, and K does not fall below about 1.3 g₀.

Disorder can be sized from the electron gas outside the contact. For scattering time t_s and effective mass m, the mobility is μ_e = et_s/m and the Fermi velocity is ħk_F/m. The mean free path is thus ħk_Fμ_e/e, with k_F = √(2πn_s) for a sheet density n_s with two spins and one valley. Rough values of 2 × 10¹¹ cm⁻² and 10⁶ cm²/Vs give 7.4 µm. A channel 300 nm long is 0.04 of this length, which suggests that backscattering is weak. This is only a rough guide, because electrons move more slowly in the contact than in the gas outside, and their scattering time there may differ. Backscattering lowers K below two quanta, but leaves the Wiedemann-Franz ratio unchanged if it does not depend on energy.

Independent electrons also require that charging a reservoir costs little energy. For a rough capacitance of 10 pF, e² divided by capacitance and k is 0.19 mK, far below 300 mK. A small floating island can have a much smaller capacitance, and this assumption must then be examined again.

The lattice is a competing path, and it can be much larger than the electronic one. For three sound polarizations of speed c, the mode density per polarization is ω²/(2π²c³), and the one-way energy flux is c/4 times the energy density. Differentiating with respect to T gives, for an area A,

K_lat = [3Ak⁴T³/(8π²ħ³c²)] ∫₀^∞ y⁴(−dn/dy) dy = π²Ak⁴T³/(10ħ³c²).

The integral is 24 Σ 1/n⁴ = 4π⁴/15, since the Fourier series of x⁴ at x = π gives Σ 1/n⁴ = π⁴/90. With A = 1 µm² and a rough speed of 3500 m/s, K_lat is about 67 pW/K, or 119 times the heat conductance of the open channel. This estimate assumes ballistic sound, the mode density of a bulk solid and the full temperature difference across the lattice. Even within these assumptions it is good only to about 10 per cent: counting the discrete modes of a square of side 1 µm gives 61 or 74 pW/K, depending on the boundary condition, and the direction-dependent sound speeds of GaAs give 71 to 76 pW/K. The two electronic quanta would then be a small part of the total heat flow. One way to avoid this background is to heat the electrons while keeping the lattice at one temperature. Hot electrons also lose heat to the lattice inside their own reservoir. That loss is not estimated here; it must be determined separately before the heat passing through the contact can be deduced. The main values of this example are collected in the numerical output.

Calculated quantities

```
Hot, cold, mean temperature: 0.35, 0.25, 0.30 K
Subband spacing, barrier energy: 3.0, 1.0 meV
mu above first threshold: 1.2 meV
kT at mean temperature: 0.02585 meV
Second thermal moment, electrons: 3.289868
Thermal integral, boson channel: 3.289868
g0/T: 0.94643 pW/K^2
One quantum g0 at mean T: 0.28393 pW/K
Open channel G: 77.4809 uS
Open channel K: 0.56786 pW/K
Open channel K: 3.54430 MeV/(s K)
L0: 2.44300e-08 W ohm/K^2
Open channel heat current: 56.7859 fW
Chain bond 1.0, heat rate, evolved: 0.005236 (chain units)
Chain bond 1.0, heat rate, formula: 0.005236 (chain units)
Chain bond 1.0, number rate, evolved: 0.015915 (chain units)
Chain bond 1.0, number rate, formula: 0.015915 (chain units)
Chain bond 0.5, heat rate, evolved: 0.003294 (chain units)
Chain bond 0.5, heat rate, formula: 0.003294 (chain units)
Chain bond 0.5, number rate, evolved: 0.010154 (chain units)
Chain bond 0.5, number rate, formula: 0.010154 (chain units)
First-subband reflection at mu: 5.31e-04
Second-subband transmission at mu: 1.23e-05
Contact G: 77.4389 uS
Contact K: 0.56751 pW/K
Contact K/(two quanta) - 1: -6.20e-04
Contact K/(G T L0) - 1: -7.81e-05
Contact heat current at equal mu: 56.7505 fW
At threshold, G: 38.7405 uS
At threshold, K: 0.27811 pW/K
At threshold, K from zero-current search: 0.27811 pW/K
At threshold, Seebeck coefficient: -22.376 uV/K
At threshold, K/(G T L0): 0.97951
At 0.5 meV below threshold, K/(G T L0): 1.04116
Ratio is one at mu relative to threshold: -0.1745 meV
Transmission there: 0.2505
Transmission slope there: 1.1795 1/meV
Sharp threshold at mu, K/(G T L0): 0.41584
Rough electron density: 2.0e+11 cm^-2
Rough mobility: 1.0e+06 cm2/Vs
Rough channel length: 300 nm
Mean free path: 7379 nm
Channel length / mean free path: 0.041
Rough reservoir capacitance: 10 pF
Charging temperature e^2/(C k): 0.186 mK
Rough sound speed: 3500 m/s
Lattice cross-section: 1.0 um^2
Ballistic lattice conductance: 67.40 pW/K
Lattice / open-channel conductance: 118.7
```
